# Giant oscillator strength and radiative lifetime of a weakly trapped exciton: a program that tests the result

```python
"""Giant oscillator strength of an exciton weakly bound to a short-range trap.

Result under test:
    f = f_cv * 8/(kappa*a)^3 / (1 + k^2/kappa^2)^2,  kappa = sqrt(2 M E_b)/hbar
    rate = n e^2 omega^2 f / (6 pi eps0 m0 c^3),      lifetime = 1/rate
so f scales as E_b^(-3/2) when a << 1/kappa << 1/k.
E_b: energy binding the whole exciton to the trap; M: exciton mass;
a: exciton Bohr radius; k = n omega/c: photon wavevector in the medium;
f_cv = 4|p_cv|^2/(m0 hbar omega): interband strength including both spins.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import eigsh

hbar, e, m0, c, eps0 = (const.hbar, const.e, const.m_e, const.c,
                        const.epsilon_0)
pi = np.pi
nm = 1e-9
meV = 1e-3 * e

# Model parameters
photon_eV = 2.5
index = 2.5
mass_ratio = 1.0
bohr = 1.5 * nm
binding_meV = 2.0
cell_volume = 0.05 * nm**3
f_cv = 0.02
f_cv_allowed = 10.0

omega = photon_eV * e / hbar
k_photon = index * omega / c
M = mass_ratio * m0


def kappa_of(binding):
    return np.sqrt(2 * M * binding) / hbar


def strength(binding, wavevector=k_photon):
    kap = kappa_of(binding)
    return f_cv * 8 / (kap * bohr)**3 / (1 + (wavevector / kap)**2)**2


def emission_rate(f):
    return index * e**2 * omega**2 * f / (6 * pi * eps0 * m0 * c**3)


# --- Spin: light creates only the singlet, with squared amplitude 2 ---
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
annihilate = []
for mode in range(4):
    op = np.eye(1)
    for site in range(4):
        factor = parity if site < mode else (
            lower if site == mode else np.eye(2))
        op = np.kron(op, factor)
    annihilate.append(op)
c_up, c_dn, v_up, v_dn = annihilate
empty = np.zeros(16)
empty[0] = 1.0
filled_valence = v_up.T @ v_dn.T @ empty
created = (c_up.T @ v_up + c_dn.T @ v_dn) @ filled_valence
spin_plus = c_up.T @ c_dn + v_up.T @ v_dn
spin_z = 0.5 * (c_up.T @ c_up - c_dn.T @ c_dn
                + v_up.T @ v_up - v_dn.T @ v_dn)
spin_squared = spin_plus.T @ spin_plus + spin_z @ spin_z + spin_z
spin_weight = created @ created
assert abs(spin_weight - 2) < 1e-12
assert np.linalg.norm(spin_squared @ created) < 1e-12

# --- Separation of internal and centre-of-mass motion ---
# Full electron-hole problem on a 1D lattice, hopping 1, contact attraction,
# weak trap for the electron only. In 1D |integral F|^2 = 4/kappa.
sites, attraction, trap = 161, 2.0, 0.07
hop = diags([-np.ones(sites - 1), -np.ones(sites - 1)], [-1, 1])
unit = identity(sites)
contact = np.eye(sites).ravel()
trap_profile = np.zeros(sites)
trap_profile[sites // 2] = 1.0
potential = (-attraction * contact
             - trap * np.kron(trap_profile, np.ones(sites)))
H_pair = (kron(hop, unit) + kron(unit, hop) + diags(potential)).tocsc()
value, vector = eigsh(H_pair, k=1, sigma=-4.6, which='LM',
                      v0=np.ones(sites**2))
free_energy = np.sqrt(attraction**2 + 16)
lattice_binding = -free_energy - value[0]
assert lattice_binding > 0
# Free pair: E(K) = -sqrt(U^2 + 16 cos^2(K/2)) gives hbar^2/2M = 2/free_energy
kappa_lattice = np.sqrt(lattice_binding * free_energy / 2)
contact_density = np.tanh(np.arcsinh(attraction / 4))
pair_sum = (contact @ vector[:, 0])**2
separation_ratio = pair_sum / (contact_density * 4 / kappa_lattice)
assert abs(separation_ratio - 1) < 0.03   # mainly tail cut off by lattice ends


# --- Radial well of radius 1: exponent and finite-radius formula ---
def radial_well(depth, length, step=0.01):
    """Energies in units hbar^2/(2 M R0^2); returns kappa and |int F|^2."""
    r = step * np.arange(1, int(round(length / step)))
    v = np.where(r < 1 - step / 2, -depth, 0.0)
    v[int(round(1 / step)) - 1] = -depth / 2
    energy, u = eigh_tridiagonal(2 / step**2 + v,
                                 -np.ones(len(r) - 1) / step**2,
                                 select='i', select_range=(0, 0))
    u = u[:, 0] / np.sqrt(step)
    return np.sqrt(-energy[0]), 4 * pi * (step * np.sum(r * u))**2


well_data = []
for depth, length in [(pi**2 / 4 + 0.04, 700), (pi**2 / 4 + 0.08, 400),
                      (3.2, 60)]:
    kap, volume = radial_well(depth, length)
    q2 = depth - kap**2
    formula = 8 * pi / kap**3 * (1 + kap) * (1 + kap**2 / q2)
    assert abs(volume / formula - 1) < 3e-3   # grid error at the well edge
    well_data.append((kap, volume))
(k1, w1), (k2, w2) = well_data[:2]
exponent = np.log(w2 / w1) / np.log(k2**2 / k1**2)
assert abs(exponent + 1.5) < 0.03   # remaining shift of order kappa R0

# --- Strength from quadrature of the wavefunctions, with finite k ---
binding = binding_meV * meV
kappa = kappa_of(binding)
kap_nm, k_nm, a_nm = kappa * nm, k_photon * nm, bohr / nm
norm_1s = quad(lambda r: 4 * pi * r**2 * np.exp(-2 * r / a_nm),
               0, 40 * a_nm)[0]
norm_tail = quad(lambda r: 4 * pi * np.exp(-2 * kap_nm * r),
                 0, 40 / kap_nm)[0]
overlap = quad(lambda r: 4 * pi * np.sin(k_nm * r) / k_nm
               * np.exp(-kap_nm * r), 0, 40 / kap_nm, limit=200)[0]
f_quadrature = f_cv / norm_1s * overlap**2 / norm_tail
f_bound = strength(binding)
assert abs(f_quadrature / f_bound - 1) < 1e-6

# --- Emission rate from a sum over photon modes in a periodic box ---
rate = emission_rate(f_bound)
dipole2 = hbar * e**2 * f_bound / (2 * m0 * omega)
centre, inner, outer = 30, 20, 40
box_volume = (2 * pi * centre / k_photon)**3
grid = np.arange(-outer, outer + 1)
mx, my, mz = np.meshgrid(grid, grid, grid, indexing='ij')
radius2 = mx**2 + my**2 + mz**2
shell = (radius2 >= inner**2) & (radius2 < outer**2)
omega_modes = omega * np.sqrt(radius2[shell]) / centre
transverse = 1 - mz[shell]**2 / radius2[shell]
mode_sum = np.sum(pi * omega_modes * dipole2 * transverse
                  / (eps0 * index**2 * box_volume * hbar))
shell_integral = rate * omega / 4 * ((outer / centre)**4
                                     - (inner / centre)**4)
assert abs(mode_sum / shell_integral - 1) < 0.01   # discrete shell edges

# --- Splitting of the free exciton from the zero of the dielectric function ---
density = f_cv / (pi * bohr**3)
coupling = e**2 * density / (eps0 * m0 * omega**2)
shift = brentq(lambda x: index**2 * (2 * x + x * x) - coupling, 0, 1,
               xtol=1e-16)
omega_LT = shift * omega
rate_small_k = emission_rate(strength(binding, 0.0))
rate_from_LT = 8 / 3 * omega_LT * (k_photon / kappa)**3
assert abs(rate_from_LT / rate_small_k - 1) < 1e-3

# --- Well of radius equal to the exciton Bohr radius, same E_b ---
q = brentq(lambda x: x * np.cos(x * a_nm) + kap_nm * np.sin(x * a_nm),
           pi / (2 * a_nm), pi / a_nm)


def u_well(r):
    if r < a_nm:
        return np.sin(q * r)
    return np.sin(q * a_nm) * np.exp(-kap_nm * (r - a_nm))


def split_quad(function):
    return (quad(function, 0, a_nm)[0]
            + quad(function, a_nm, a_nm + 40 / kap_nm, limit=200)[0])


well_norm = split_quad(lambda r: u_well(r)**2)
well_overlap = split_quad(lambda r: u_well(r) * np.sin(k_nm * r) / k_nm)
f_well = f_cv / (pi * a_nm**3) * 4 * pi * well_overlap**2 / well_norm
well_factor = (1 + kap_nm * a_nm) * (1 + (kap_nm / q)**2)
assert abs(f_well / f_bound / well_factor - 1) < 0.05   # k-dependence of well

# --- Conditions of validity and the fully allowed exciton ---
pair_binding = hbar**2 / (2 * (M / 4) * bohr**2)
assert kappa * bohr < 0.5 and k_photon / kappa < 0.5
assert hbar * omega_LT < 0.1 * binding and hbar * rate < 0.01 * binding
assert pair_binding > 10 * binding
unit_rate = emission_rate(1.0)
tau_allowed = 1 / (8 * f_cv_allowed * unit_rate)
kappa_a_needed = (8 * f_cv_allowed * unit_rate * 1e-9)**(1 / 3)
assert kappa_a_needed > 1

print(f"photon energy: {photon_eV:.2f} eV")
print(f"refractive index: {index:.2f}")
print(f"exciton mass: {mass_ratio:.2f} m0")
print(f"exciton Bohr radius a: {bohr/nm:.2f} nm")
print(f"trap binding energy E_b: {binding_meV:.2f} meV")
print(f"cell volume: {cell_volume/nm**3:.3f} nm^3")
print(f"interband strength f_cv: {f_cv:.3f}")
print(f"electron-hole binding energy: {pair_binding/meV:.1f} meV")
print(f"bound-state length 1/kappa: {1/kappa/nm:.3f} nm")
print(f"photon length 1/k: {1/k_photon/nm:.2f} nm")
print(f"kappa*a: {kappa*bohr:.4f}")
print(f"k/kappa: {k_photon/kappa:.4f}")
print(f"coherence volume 8 pi/kappa^3: {8*pi/kappa**3/nm**3:.1f} nm^3")
print(f"free-exciton strength per cell: {density*cell_volume:.4e}")
print(f"enhancement over one cell, k=0: {8*pi/kappa**3/cell_volume:.4e}")
print(f"bound strength, k=0: {strength(binding, 0.0):.4f}")
print(f"finite-k factor: {(1+(k_photon/kappa)**2)**-2:.4f}")
print(f"bound strength, finite k: {f_bound:.4f}")
print(f"rate for f=1: {unit_rate:.4e} 1/s")
print(f"lifetime for f=1: {1e9/unit_rate:.3f} ns")
print(f"radiative rate: {rate:.4e} 1/s")
print(f"lifetime, zero-range trap, k=0: {1e9/rate_small_k:.3f} ns")
print(f"lifetime, zero-range trap, finite k: {1e9/rate:.3f} ns")
print(f"well of radius a, strength factor at k=0: {well_factor:.4f}")
print(f"well of radius a, strength, finite k: {f_well:.4f}")
print(f"well of radius a, lifetime: {1e9/emission_rate(f_well):.3f} ns")
print(f"LT splitting: {hbar*omega_LT/meV:.4f} meV")
print(f"LT splitting / E_b: {hbar*omega_LT/binding:.4f}")
print(f"hbar*rate / E_b: {hbar*rate/binding:.3e}")
for scan_meV in (1.0, 2.0, 4.0, 8.0):
    f_scan = strength(scan_meV * meV)
    print(f"scan E_b={scan_meV:.0f} meV: "
          f"kappa*a={kappa_of(scan_meV*meV)*bohr:.3f}, f={f_scan:.3f}, "
          f"lifetime={1e9/emission_rate(f_scan):.3f} ns")
print(f"allowed exciton f_cv: {f_cv_allowed:.1f}")
print(f"allowed, lifetime at kappa*a=1, k=0: {tau_allowed*1e9:.4f} ns")
print(f"allowed, kappa*a formally needed for 1 ns: {kappa_a_needed:.3f}")
print(f"test, spin weight: {spin_weight:.3f}")
print(f"test, lattice kappa: {kappa_lattice:.4f} per site")
print(f"test, pair sum / separated formula: {separation_ratio:.4f}")
print(f"test, radial wells kappa*R0: {k1:.4f}, {k2:.4f}")
print(f"test, exponent of strength in E_b: {exponent:.4f}")
print(f"test, mode sum / rate formula: {mode_sum/shell_integral:.5f}")
print(f"test, LT rate / direct rate: {rate_from_LT/rate_small_k:.6f}")
print("all tests passed")
```

Output:

```
photon energy: 2.50 eV
refractive index: 2.50
exciton mass: 1.00 m0
exciton Bohr radius a: 1.50 nm
trap binding energy E_b: 2.00 meV
cell volume: 0.050 nm^3
interband strength f_cv: 0.020
electron-hole binding energy: 67.7 meV
bound-state length 1/kappa: 4.365 nm
photon length 1/k: 31.57 nm
kappa*a: 0.3437
k/kappa: 0.1382
coherence volume 8 pi/kappa^3: 2089.7 nm^3
free-exciton strength per cell: 9.4314e-05
enhancement over one cell, k=0: 4.1794e+04
bound strength, k=0: 3.9417
finite-k factor: 0.9628
bound strength, finite k: 3.7953
rate for f=1: 2.2600e+08 1/s
lifetime for f=1: 4.425 ns
radiative rate: 8.5773e+08 1/s
lifetime, zero-range trap, k=0: 1.123 ns
lifetime, zero-range trap, finite k: 1.166 ns
well of radius a, strength factor at k=0: 1.3947
well of radius a, strength, finite k: 5.2911
well of radius a, lifetime: 0.836 ns
LT splitting: 0.0832 meV
LT splitting / E_b: 0.0416
hbar*rate / E_b: 2.823e-04
scan E_b=1 meV: kappa*a=0.243, f=10.343, lifetime=0.428 ns
scan E_b=2 meV: kappa*a=0.344, f=3.795, lifetime=1.166 ns
scan E_b=4 meV: kappa*a=0.486, f=1.367, lifetime=3.236 ns
scan E_b=8 meV: kappa*a=0.687, f=0.488, lifetime=9.066 ns
allowed exciton f_cv: 10.0
allowed, lifetime at kappa*a=1, k=0: 0.0553 ns
allowed, kappa*a formally needed for 1 ns: 2.625
test, spin weight: 2.000
test, lattice kappa: 0.0755 per site
test, pair sum / separated formula: 0.9928
test, radial wells kappa*R0: 0.0199, 0.0396
test, exponent of strength in E_b: -1.4857
test, mode sum / rate formula: 0.99850
test, LT rate / direct rate: 0.999983
all tests passed
```
